# Shockley's Electron Temperature and the Square-Root Drift Law: a program that tests the result

```python
"""
Shockley's hot-electron result for acoustic-phonon scattering in bulk.
Claim under test, with x = Te/T:
    x (x - 1) = (3 pi / 32) (mu0 F / s)^2,   v_d = mu0 F / sqrt(x),
    strong field: v_d -> (32 / (3 pi))^(1/4) sqrt(mu0 s F).
Symbols: T lattice temperature, Te electron temperature, F field,
mu0 low-field mobility, s sound speed, m band mass, Xi deformation
potential, rho mass density, ell mean free path, v_d drift velocity.
The independent side integrates golden-rule rates with Bose factors and
inelastic kinematics. The closed formulas are its slow-sound limit, so
the tests use a sound speed 100 times smaller than in the example.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import k1, erfc

hbar, kB, e, pi = const.hbar, const.k, const.e, np.pi
meV = 1e-3 * e

# Rough parameters in the regime of pure n-type germanium
T = 10.0
m = 0.20 * const.m_e
rho = 5300.0
s_real = 5400.0
Xi = 10.0 * e
F_main = 400.0                      # V/m
kT = kB * T


# ---------- closed formulas ----------
def mean_free_path(s):
    return pi * hbar**4 * rho * s**2 / (m**2 * Xi**2 * kT)


def mean_speed(Te):
    return np.sqrt(8 * kB * Te / (pi * m))


def mobility_formula(Te, s):
    return e * mean_free_path(s) * mean_speed(Te) / (3 * kB * Te)


def loss_formula(Te, s):
    return 4 * m * s**2 * mean_speed(Te) / mean_free_path(s) * (Te - T) / T


def shockley_ratio(r, mass_factor=1.0):
    """Te/T for r = mu0 F / s."""
    return 0.5 * (1 + np.sqrt(1 + 3 * pi / 8 * mass_factor * r**2))


# ---------- golden-rule side ----------
def gauss(n, a, b):
    z, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (z + 1) / 2, w * (b - a) / 2


q_node, q_weight = gauss(48, 0.0, 1.0)
w_node, w_weight = gauss(240, 0.0, 7.0)


def phonon_rates(k, s):
    """Net energy loss rate and momentum relaxation rate at wavenumber k."""
    ks = m * s / hbar
    k = k[:, None]
    prefactor = Xi**2 * m / (4 * pi * rho * s * hbar**2 * k)
    loss, relax = 0.0, 0.0
    for sign in (1, -1):            # +1 emission, -1 absorption
        if sign == 1:
            low, high = 0.0 * k, np.maximum(2 * (k - ks), 1e-6 * k)
        else:
            low, high = np.maximum(2 * (ks - k), 0.0), 2 * (k + ks)
        q = low + (high - low) * q_node
        bose = 1 / np.expm1(hbar * s * q / kT)
        occupation = bose + 1 if sign == 1 else bose
        rate = prefactor * q**2 * occupation * (high - low) * q_weight
        loss = loss + sign * np.sum(rate * hbar * s * q, axis=1)
        relax = relax + np.sum(rate * q * (q + sign * 2 * ks)
                               / (2 * k**2), axis=1)
    return loss, relax


def golden_averages(Te, s):
    """Loss per electron and mobility for a Maxwellian at Te."""
    v = np.sqrt(2 * kB * Te / m) * w_node
    weight = 4 / np.sqrt(pi) * w_node**2 * np.exp(-w_node**2) * w_weight
    loss, relax = phonon_rates(m * v / hbar, s)
    mobility = e / (3 * kB * Te) * np.sum(weight * v**2 / relax)
    return np.sum(weight * loss), mobility


def golden_balance(F, s):
    """Te and drift velocity from Joule heating = golden-rule loss."""
    def excess(Te):
        loss, mobility = golden_averages(Te, s)
        return e * mobility * F**2 / loss_formula(2 * T, s) \
            - loss / loss_formula(2 * T, s)
    guess = shockley_ratio(mobility_formula(T, s) * F / s)
    Te = brentq(excess, T, 4 * T * guess, rtol=1e-10)
    return Te, golden_averages(Te, s)[1] * F


s_slow = s_real / 100
for ratio in (1.0, 2.0, 5.0):
    loss, mobility = golden_averages(ratio * T, s_slow)
    assert abs(mobility / mobility_formula(ratio * T, s_slow) - 1) < 2e-3
    if ratio > 1:
        assert abs(loss / loss_formula(ratio * T, s_slow) - 1) < 2e-3
# detailed balance holds for real phonon energies too
assert abs(golden_averages(T, s_real)[0]) < 1e-3 * loss_formula(2 * T, s_real)

mu_slow = mobility_formula(T, s_slow)
drift_slow = {}
for r in (0.5, 2.0, 6.0, 100.0, 400.0):
    Te_num, drift_slow[r] = golden_balance(r * s_slow / mu_slow, s_slow)
    x = shockley_ratio(r)
    assert abs(Te_num / (T * x) - 1) < 3e-3
    assert abs(drift_slow[r] / (r * s_slow / np.sqrt(x)) - 1) < 3e-3
slope = np.log(drift_slow[400.0] / drift_slow[100.0]) / np.log(4.0)
prefactor_num = drift_slow[400.0] / (s_slow * np.sqrt(400.0))
prefactor = (32 / (3 * pi))**0.25
# tolerances cover the finite field, where Te/T is large but not infinite
assert abs(slope - 0.5) < 6e-3
assert abs(prefactor_num / prefactor - 1) < 6e-3


# ---------- Davydov distribution (no electron-electron collisions) ----------
def davydov(F, s):
    """Drift velocity, mean energy and golden-rule loss."""
    ell = mean_free_path(s)
    b = (e * F * ell)**2 / (12 * m * s**2 * kT)
    w, dw = gauss(300, 0.0, 11.0)
    u = w**2
    weight = w**2 * np.exp(-u + 2 * b * np.log1p(u / (2 * b))) * dw
    weight /= weight.sum()
    v = np.sqrt(2 * kT / m) * w
    drift = e * F * ell / (3 * kT) * np.sum(weight * v * u / (u + 2 * b))
    loss = np.sum(weight * phonon_rates(m * v / hbar, s)[0])
    return drift, kT * np.sum(weight * u), loss


for r in (2.0, 6.0):
    F_test = r * s_slow / mu_slow
    drift, _, loss = davydov(F_test, s_slow)
    assert abs(loss / (e * F_test * drift) - 1) < 3e-3

# ---------- ellipsoidal valleys, field along a cube axis ----------
masses = np.array([1.6, 0.082, 0.082]) * const.m_e
m_cond = 3 / np.sum(1 / masses)
m_mean = np.mean(masses)


def ellipsoid_terms(Te, mass3, s):
    """Mobility and loss from sums over directions on the energy surface."""
    c, cw = gauss(8, -1.0, 1.0)
    phi = 2 * pi * np.arange(8) / 8
    C, P = np.meshgrid(c, phi, indexing="ij")
    S = np.sqrt(1 - C**2)
    n = np.stack([C, S * np.cos(P), S * np.sin(P)], axis=-1).reshape(-1, 3)
    a = np.repeat(cw / 2, 8) / 8
    energy = kB * Te * w_node**2
    weight = 4 / np.sqrt(pi) * w_node**2 * np.exp(-w_node**2) * w_weight
    kvec = np.sqrt(2 * mass3) * n / hbar            # at unit energy
    q2 = np.sum((kvec[:, None] - kvec[None])**2, axis=-1)
    q2_mean = a @ q2 @ a
    v2_mean = a @ np.sum((hbar * kvec / mass3)**2, axis=1)
    states = np.sqrt(2 * np.prod(mass3) * energy) / (2 * pi**2 * hbar**3)
    relax = 2 * pi * Xi**2 * kT / (hbar * rho * s**2) * states
    mobility = e / (3 * kB * Te) * np.sum(weight * v2_mean * energy / relax)
    loss = (1 - T / Te) * pi * Xi**2 * hbar / rho \
        * np.sum(weight * states * q2_mean * energy)
    return mobility, loss


mu_ell = ellipsoid_terms(T, masses, s_real)[0]


def ellipsoid_excess(Te):
    mobility, loss = ellipsoid_terms(Te, masses, s_real)
    return (e * mobility * F_main**2 - loss) / 1e-12


Te_ell_num = brentq(ellipsoid_excess, T, 50 * T)
x_ell = shockley_ratio(mu_ell * F_main / s_real, m_cond / m_mean)
assert abs(Te_ell_num / (T * x_ell) - 1) < 1e-3

# ---------- optical phonons ----------
E_opt = 37 * meV
D_opt = 5.5e10 * e                  # J/m


def optical_loss(Te, numeric=False):
    """Net optical-phonon loss per electron for a Maxwellian at Te."""
    u0 = E_opt / (kB * Te)
    bose = 1 / np.expm1(E_opt / kT)
    net = 1 + bose - bose * np.exp(u0)
    scale = D_opt**2 * m**1.5 * np.sqrt(kB * Te) \
        / (np.sqrt(2) * pi * hbar**2 * rho * E_opt)
    if numeric:
        # y = z^2 removes the square-root threshold
        integral = quad(lambda z: 2 * z**2 * np.sqrt(z**2 + u0)
                        * np.exp(-z**2), 0, 8)[0] * np.exp(-u0)
    else:
        integral = u0 / 2 * np.exp(-u0 / 2) * k1(u0 / 2)
    return E_opt * scale * net * 2 / np.sqrt(pi) * integral


for Te_test in (20.0, 40.0, 80.0):
    assert abs(optical_loss(Te_test, True) / optical_loss(Te_test) - 1) < 1e-6

# ---------- worked example ----------
s = s_real
ell = mean_free_path(s)
mu0 = mobility_formula(T, s)
r = mu0 * F_main / s
x = shockley_ratio(r)
Te = x * T
vd = mu0 * F_main / np.sqrt(x)
power = loss_formula(Te, s)
assert abs(e * F_main * vd / power - 1) < 1e-9

print("INPUT (rough, germanium-like, spherical band)")
print(f"lattice temperature T = {T:.1f} K, kT = {kT/meV:.4f} meV")
print(f"mass m = {m/const.m_e:.3f} m_e, density = {rho/1000:.2f} g/cm3")
print(f"sound speed s = {s*100:.3e} cm/s, Xi = {Xi/e:.1f} eV")
print("MAIN RESULT")
print(f"mean free path ell = {ell*1e6:.3f} um")
print(f"low-field mobility mu0 = {mu0*1e4:.4e} cm2/Vs")
print(f"field with mu0 F = s: {s/mu0/100:.4f} V/cm")
print(f"main field F = {F_main/100:.2f} V/cm, mu0 F/s = {r:.4f}")
print(f"x(x-1) = {x*(x-1):.4f}, Te/T = {x:.4f}, Te = {Te:.2f} K")
print(f"mobility at Te = {vd/F_main*1e4:.4e} cm2/Vs")
print(f"drift velocity = {vd*100:.4e} cm/s = {vd/1000:.3f} km/s")
print(f"mean thermal speed at Te = {mean_speed(Te)*100:.4e} cm/s")
print(f"power per electron = {power/meV*1e-9:.4f} meV/ns")
print(f"strong-field prefactor (32/3pi)^(1/4) = {prefactor:.4f}")
print(f"numerical slope d ln v/d ln F = {slope:.4f}, "
      f"prefactor = {prefactor_num:.4f}")
print("TABLE: F (V/cm), Te (K), v_d (cm/s), sqrt law (cm/s), "
      "optical/acoustic loss")
for F in (20.0, 50.0, 100.0, 200.0, 400.0, 800.0):
    xF = shockley_ratio(mu0 * F / s)
    share = optical_loss(xF * T) / loss_formula(xF * T, s)
    print(f"{F/100:5.2f} {xF*T:8.2f} {mu0*F/np.sqrt(xF)*100:11.4e} "
          f"{prefactor*np.sqrt(mu0*s*F)*100:11.4e} {share:10.2e}")

print("NEGLECTED EFFECTS at the main field")
Te_full, vd_full = golden_balance(F_main, s)
print(f"phonon energy 2 m <v> s = {2*m*mean_speed(Te)*s/meV:.3f} meV")
print(f"real phonon energies: Te = {Te_full:.2f} K, "
      f"v_d = {vd_full*100:.4e} cm/s")
vd_dav, energy_dav, _ = davydov(F_main, s)
print(f"Davydov: 2<E>/3k = {2*energy_dav/(3*kB):.2f} K, "
      f"v_d = {vd_dav*100:.4e} cm/s")
print(f"optical phonon {E_opt/meV:.0f} meV, coupling "
      f"{D_opt/e/100:.1e} eV/cm")
Te_opt = brentq(lambda t: (e * mobility_formula(t, s) * F_main**2
                           - loss_formula(t, s) - optical_loss(t)) / power,
                T, 2 * Te)
print(f"with optical loss: Te = {Te_opt:.2f} K, "
      f"v_d = {mobility_formula(Te_opt, s)*F_main*100:.4e} cm/s")
x_aniso = shockley_ratio(r, m_cond / m_mean)
print(f"ellipsoid masses = {masses[0]/const.m_e:.2f}, "
      f"{masses[1]/const.m_e:.3f} m_e")
print(f"m_c = {m_cond/const.m_e:.4f} m_e, m_a = {m_mean/const.m_e:.4f} m_e, "
      f"m_c/m_a = {m_cond/m_mean:.4f}")
print(f"ellipsoids, same mu0: Te = {x_aniso*T:.2f} K, "
      f"v_d = {mu0*F_main/np.sqrt(x_aniso)*100:.4e} cm/s")

density = 3e18                      # electrons and charged donors per m^3
eps = 16 * const.epsilon_0
speed = mean_speed(Te)
screening = np.sqrt(eps * kB * Te / (density * e**2))
beta2 = (2 * m * speed / hbar * screening)**2
coulomb = density * e**4 * (np.log1p(beta2) - beta2 / (1 + beta2)) \
    / (8 * pi * eps**2 * m**2 * speed**3)
print(f"density n = {density*1e-6:.1e} cm-3, "
      f"permittivity = {eps/const.epsilon_0:.0f}")
print(f"Coulomb collision rate (e-e or impurity) ~ {coulomb:.2e} 1/s")
print(f"acoustic momentum rate <v>/ell = {speed/ell:.2e} 1/s")
print(f"acoustic energy relaxation rate = "
      f"{power/(1.5*kB*(Te-T)):.2e} 1/s")
Nc_valley = 2 * (m * kT / (2 * pi * hbar**2))**1.5
print(f"degeneracy: n/Nc of one valley at T = {density/Nc_valley:.2e}")
E_donor = 10 * meV
n1 = 4 * Nc_valley * np.exp(-E_donor / kT) / 2
free = (-n1 + np.sqrt(n1**2 + 4 * n1 * density)) / (2 * density)
ud = E_donor / (kB * Te)
tail = erfc(np.sqrt(ud)) + 2 * np.sqrt(ud / pi) * np.exp(-ud)
print(f"donor depth {E_donor/meV:.0f} meV: free fraction at zero field "
      f"= {free:.3f}")
print(f"electrons at Te able to ionize a donor: fraction = {tail:.3f}")
print("PASS")
```

Running it gives:

```
INPUT (rough, germanium-like, spherical band)
lattice temperature T = 10.0 K, kT = 0.8617 meV
mass m = 0.200 m_e, density = 5.30 g/cm3
sound speed s = 5.400e+05 cm/s, Xi = 10.0 eV
MAIN RESULT
mean free path ell = 5.105 um
low-field mobility mu0 = 8.6743e+05 cm2/Vs
field with mu0 F = s: 0.6225 V/cm
main field F = 4.00 V/cm, mu0 F/s = 6.4254
x(x-1) = 12.1597, Te/T = 4.0227, Te = 40.23 K
mobility at Te = 4.3249e+05 cm2/Vs
drift velocity = 1.7299e+06 cm/s = 17.299 km/s
mean thermal speed at Te = 8.8108e+06 cm/s
power per electron = 6.9198 meV/ns
strong-field prefactor (32/3pi)^(1/4) = 1.3574
numerical slope d ln v/d ln F = 0.5022, prefactor = 1.3551
TABLE: F (V/cm), Te (K), v_d (cm/s), sqrt law (cm/s), optical/acoustic loss
 0.20    10.30  1.7098e+05  4.1548e+05   1.80e-13
 0.50    11.63  4.0212e+05  6.5693e+05   5.24e-12
 1.00    15.05  7.0708e+05  9.2904e+05   6.54e-09
 2.00    23.14  1.1405e+06  1.3139e+06   4.41e-05
 4.00    40.23  1.7299e+06  1.8581e+06   3.95e-02
 8.00    74.92  2.5353e+06  2.6277e+06   1.98e+00
NEGLECTED EFFECTS at the main field
phonon energy 2 m <v> s = 1.082 meV
real phonon energies: Te = 40.65 K, v_d = 1.6820e+06 cm/s
Davydov: 2<E>/3k = 40.33 K, v_d = 1.5742e+06 cm/s
optical phonon 37 meV, coupling 5.5e+08 eV/cm
with optical loss: Te = 39.64 K, v_d = 1.7426e+06 cm/s
ellipsoid masses = 1.60, 0.082 m_e
m_c = 0.1199 m_e, m_a = 0.5880 m_e, m_c/m_a = 0.2040
ellipsoids, same mu0: Te = 21.52 K, v_d = 2.3651e+06 cm/s
density n = 3.0e+12 cm-3, permittivity = 16
Coulomb collision rate (e-e or impurity) ~ 1.81e+09 1/s
acoustic momentum rate <v>/ell = 1.73e+10 1/s
acoustic energy relaxation rate = 1.77e+09 1/s
degeneracy: n/Nc of one valley at T = 2.20e-04
donor depth 10 meV: free fraction at zero field = 0.250
electrons at Te able to ionize a donor: fraction = 0.123
PASS
```
